# Critical current of a short diffusive Josephson junction at zero temperature: a program that tests the result

```python
"""Zero-temperature critical current of a short diffusive Josephson junction.

Result under test:
    e I(phi) R_N / Delta = pi cos(phi/2) artanh(sin(phi/2)),
    maximum = pi sqrt(x*x - 1), where x tanh(x) = 1.
Delta: lead gap; phi: phase difference; R_N: total normal resistance;
tau: channel transmission; G0 = 2 e^2/h; E_Th = hbar D/L^2.
The diffusive density is (G/2G0)/(tau sqrt(1-tau)).
Dimensionless junction currents below mean e I R_N / Delta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar


def maximum(curve, low=0.3, high=3.10, xatol=1e-8):
    result = minimize_scalar(lambda p: -curve(p), bounds=(low, high),
                             method="bounded", options={"xatol": xatol})
    assert result.success
    return result.x, -result.fun


def averaged_current(phi):
    """Average the channel current directly over the diffusive density."""
    def regular_part(tau):
        return 0.5 / np.sqrt(1 - tau * np.sin(phi / 2)**2)
    integral = quad(regular_part, 0, 1, weight="alg", wvar=(0, -0.5),
                    epsabs=1e-11, epsrel=1e-11)[0]
    return np.pi / 2 * np.sin(phi) * integral


def closed_current(phi):
    return np.pi * np.cos(phi / 2) * np.arctanh(np.sin(phi / 2))


# Lattice Bogoliubov-de Gennes test of one channel, including the continuum.
def lattice_spectrum(phi, gap, link, sites_per_side=250):
    n = 2 * sites_per_side
    h = np.zeros((n, n), complex)
    index = np.arange(n - 1)
    h[index, index + 1] = -1
    h[sites_per_side - 1, sites_per_side] = -link * np.exp(1j * phi / 2)
    h = h + h.conj().T
    pairing = gap * np.eye(n)
    return np.linalg.eigvalsh(np.block([[h, pairing], [pairing, -h.conj()]]))


identity2 = np.eye(2)
sigma_x = np.array([[0, 1], [1, 0]])
sigma_z = np.diag([1, -1])


def surface_green(omega, gap):
    """End-site Green function of a semi-infinite chain with unit hopping."""
    q = 4 / (omega**2 + gap**2)
    factor = -q / (2 * (1 + np.sqrt(1 + q)))
    return factor * (1j * omega * identity2 + gap * sigma_x)


for omega_test in (0.02, 0.7):
    green = surface_green(omega_test, 0.06)
    inverse = (1j * omega_test * identity2 - 0.06 * sigma_x
               - sigma_z @ green @ sigma_z)
    assert np.allclose(inverse @ green, identity2, atol=1e-10)


def infinite_lead_current(phi, gap, link):
    """Total current/(e gap/hbar), from the phase-dependent ground energy."""
    delta = 1e-3

    def log_determinant(phase, green):
        hop = -link * np.diag([np.exp(1j*phase/2), -np.exp(-1j*phase/2)])
        matrix = identity2 - green @ hop @ green @ hop.conj().T
        return np.log(np.linalg.det(matrix).real)

    def integrand(log_omega):
        omega = np.exp(log_omega)
        green = surface_green(omega, gap)
        slope = (log_determinant(phi + delta, green)
                 - log_determinant(phi - delta, green)) / (2 * delta)
        return -2 / np.pi * slope * omega / gap

    return quad(integrand, np.log(gap * 1e-6), np.log(100),
                epsabs=1e-6, epsrel=1e-6, limit=200)[0]


lattice_gap, link, lattice_phase, step = 0.06, 0.6, 2.0, 0.01
lattice_tau = 4 * link**2 / (1 + link**2)**2
spectrum = lattice_spectrum(lattice_phase, lattice_gap, link)
lattice_level = spectrum[spectrum > 0].min() / lattice_gap
ground = []
for phase in (lattice_phase - step, lattice_phase + step):
    values = lattice_spectrum(phase, lattice_gap, link)
    ground.append(values[values < 0].sum())
lattice_current = (ground[1] - ground[0]) / step / lattice_gap
level_formula = np.sqrt(1 - lattice_tau * np.sin(lattice_phase / 2)**2)
current_formula = lattice_tau * np.sin(lattice_phase) / (2 * level_formula)
# The level has a correction of first order in gap/hopping.
assert abs(lattice_level / level_formula - 1) < 0.02
lead_gaps = (lattice_gap, 0.01, 0.001)
lead_currents = [infinite_lead_current(lattice_phase, gap, link)
                 for gap in lead_gaps]
# Diagonalisation has finite chains; the frequency integral has infinite leads.
assert abs(lattice_current / lead_currents[0] - 1) < 0.005
lead_errors = [abs(value / current_formula - 1) for value in lead_currents]
assert lead_errors[0] > lead_errors[1] > lead_errors[2]
# At the smallest gap only a small logarithmic bandwidth correction remains.
assert lead_errors[-1] < 0.005

# Phase average and its maximum.
for phase in (0.3, 1.0, 2.0, 2.9):
    assert abs(averaged_current(phase) - closed_current(phase)) < 1e-7
phase_max, product = maximum(averaged_current)
x_root = brentq(lambda x: x * np.tanh(x) - 1, 1, 2)
product_formula = np.pi * np.sqrt(x_root**2 - 1)
assert abs(product - product_formula) < 1e-7
assert abs(np.sin(phase_max / 2) - np.tanh(x_root)) < 1e-5
assert abs(product - 2.07) > 0.01

# Averaging separately maximised channels is a different operation.
# The identity (1-sqrt(1-tau))/tau = 1/(1+sqrt(1-tau)) avoids 0/0.
separate_maxima = quad(
    lambda tau: np.pi / (2 * (1 + np.sqrt(1 - tau))),
    0, 1, weight="alg", wvar=(0, -0.5))[0]
assert abs(separate_maxima - np.pi * np.log(2)) < 1e-6
assert separate_maxima > product + 0.05

# The density reproduces the linear dependence on the Green-function angle.
for angle in (0.4, 1.5, 2.7):
    response = quad(lambda tau: 0.5 * np.sin(angle)
                    / (1 - tau * np.sin(angle / 2)**2),
                    0, 1, weight="alg", wvar=(0, -0.5))[0]
    assert abs(response - angle) < 1e-7


# Imaginary-frequency integration: omega = Delta tan(y).
def gauss_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return np.pi / 4 * (x + 1), np.pi / 4 * w


def geodesic_current(phi):
    y, weight = gauss_nodes(80)
    angle = 2 * np.arcsin(np.sin(phi / 2) * np.cos(y))
    return np.sin(phi) * np.sum(weight * angle / np.sin(angle))


for phase in (0.7, 1.9, 2.5):
    assert abs(geodesic_current(phase) - averaged_current(phase)) < 1e-6


# Large-mode-number wire in series with one contact of given transmission.
def wire_response(angle, length_s, contact):
    def response(a):
        return contact * np.sin(a) / (1 - contact * np.sin(a / 2)**2)
    root = brentq(lambda a: a + length_s * response(a) - angle,
                  0, min(angle, np.pi / 2))
    return response(root)


def wire_product(length_s, contact=1.0):
    y, weight = gauss_nodes(40)
    resistance = length_s + 1 / contact

    def curve(phi):
        angles = 2 * np.arcsin(np.sin(phi / 2) * np.cos(y))
        f = np.array([wire_response(a, length_s, contact) for a in angles])
        return np.sin(phi) * resistance * np.sum(weight * f / np.sin(angles))
    return maximum(curve, xatol=1e-5)[1]


def random_chain(modes, slices, reflection, rng):
    """Transmissions of a chain of weak, randomly mixing scatterers."""
    r = np.zeros((modes, modes), complex)
    identity = np.eye(modes)
    for _ in range(slices):
        z = rng.normal(size=(modes, modes))
        z = z + 1j * rng.normal(size=(modes, modes))
        q, upper = np.linalg.qr(z)
        diagonal = np.diag(upper)
        left = np.sqrt(reflection) * q * (diagonal / np.abs(diagonal))
        r = (-left.conj().T + (1 - reflection)
             * r @ np.linalg.inv(identity - left @ r))
    return 1 - np.linalg.svd(r, compute_uv=False)**2


rng = np.random.default_rng(7)
reflection = 0.03
chain_results = []
for target_s in (1.0, 3.75):
    slices = round(target_s * (1 - reflection) / reflection)
    actual_s = slices * reflection / (1 - reflection)
    taus = np.concatenate([random_chain(60, slices, reflection, rng)
                           for _ in range(12)])

    def chain_current(phi):
        root = np.sqrt(1 - taus * np.sin(phi / 2)**2)
        return np.pi / 2 * np.sin(phi) * np.sum(taus / root) / taus.sum()

    simulated = maximum(chain_current)[1]
    predicted = wire_product(actual_s)
    # Finite mode number, sampling and slice strength limit the agreement.
    assert abs(simulated / predicted - 1) < 0.015
    chain_results.append((actual_s, simulated, predicted))
assert abs(wire_product(1000.0) - product) < 0.003


# Finite-length Usadel equation in a stereographic variable gamma.
def usadel_current(phi, gap_over_thouless, node_count=16):
    total = 0.0
    for y, weight in zip(*gauss_nodes(node_count)):
        frequency = gap_over_thouless * np.tan(y)
        amplitude = np.tan((np.pi / 2 - y) / 2)
        a0 = amplitude * np.cos(phi / 2)
        b0 = -amplitude * np.sin(phi / 2)

        def equation(x, v):
            gamma, slope = v[0] + 1j * v[1], v[2] + 1j * v[3]
            second = (2 * gamma.conj() * slope**2 / (1 + abs(gamma)**2)
                      + 2 * frequency * gamma)
            return np.array([v[2], v[3], second.real, second.imag])

        def boundary(left, right):
            return np.array([left[0] - a0, left[1] - b0, right[2], right[1]])

        x = np.linspace(0, 0.5, 15)
        guess = np.array([a0 + 0 * x, b0 * (1 - 2 * x),
                          0 * x, -2 * b0 + 0 * x])
        solution = solve_bvp(equation, boundary, x, guess, tol=1e-5)
        assert solution.success
        a, b, da, db = solution.y[:, 0]
        flux = 4 * (a * db - b * da) / (1 + a*a + b*b)**2
        total += weight * flux / np.cos(y)**2
    return total


# Residual finite length gives a small correction even at large E_Th.
assert abs(usadel_current(phase_max, 1e-3) / product - 1) < 0.005

# Worked example: rough Pb values and round parameters for the link.
gap_meV, critical_K, temperature_K = 1.3, 7.2, 1.5
length_nm, path_nm, diffusion_cm2s, resistance_ohm = 10.0, 2.0, 10.0, 50.0
interface, bank_uohm_cm = 0.5, 1.0
gap_J = gap_meV * 1e-3 * const.e
diffusion = diffusion_cm2s * 1e-4
thouless_meV = const.hbar * diffusion / (length_nm*1e-9)**2 / const.e * 1e3
coherence_nm = np.sqrt(const.hbar * diffusion / gap_J) * 1e9
product_mV = product * gap_meV
current_uA = product_mV / resistance_ohm * 1e3
level_meV = gap_meV * np.cos(phase_max / 2)
quantum_conductance = 2 * const.e**2 / const.h
open_channels = 1 / resistance_ohm / quantum_conductance
length_s = 3 * length_nm / (4 * path_nm)
modes = open_channels * (1 + length_s)
velocity = 3 * diffusion / (path_nm * 1e-9)
k_fermi = const.m_e * velocity / const.hbar
area = 4 * np.pi * modes / k_fermi**2

ratio = gap_meV / thouless_meV
finite_phase, finite_product = maximum(
    lambda p: usadel_current(p, ratio), 1.2, 2.6, 3e-3)
quasi_product = wire_product(length_s)
barrier_product = wire_product(length_s, interface)

thermal = const.k * temperature_K / gap_J


def thermal_current(phi):
    def integrand(u):
        energy = np.sqrt(np.cos(phi/2)**2 + np.sin(phi/2)**2 * u*u)
        return np.tanh(energy / (2 * thermal)) / energy
    return np.pi / 2 * np.sin(phi) * quad(integrand, 0, 1)[0]


omega = np.pi * thermal * (2 * np.arange(20000) + 1)
sine_squared = 1 / (1 + omega**2)
angles = 2 * np.arcsin(np.sin(phase_max / 2) * np.sqrt(sine_squared))
matsubara = 2 * np.pi * thermal * np.sum(
    angles * sine_squared * np.sin(phase_max) / np.sin(angles))
assert abs(matsubara / thermal_current(phase_max) - 1) < 1e-3
thermal_product = maximum(thermal_current)[1]
gap_loss = np.sqrt(2 * np.pi * thermal) * np.exp(-1 / thermal)
spreading = bank_uohm_cm * 1e-8 / (2 * np.sqrt(area / np.pi))
fluctuation_uA = const.e * gap_J / const.hbar * 1e6
weak_gap = np.pi * np.exp(-np.euler_gamma) * const.k * critical_K
weak_gap_meV = weak_gap / const.e * 1e3


def change(value):
    return 100 * (value / product - 1)


print(f"Lattice test: gap/hopping = {lattice_gap:.2f}, tau = {lattice_tau:.4f}")
print(f"Lattice test: phase = {lattice_phase:.2f} rad")
print(f"Level/gap: lattice {lattice_level:.4f}, formula {level_formula:.4f}")
print(f"Current/(e gap/hbar): diagonalised {lattice_current:.4f}, "
      f"wide-band formula {current_formula:.4f}")
for gap, value in zip(lead_gaps, lead_currents):
    print(f"Infinite leads, gap/hopping={gap:.3f}: current {value:.4f}, "
          f"deviation {100 * (value / current_formula - 1):.2f} %")
for s, simulated, predicted in chain_results:
    print(f"Random chain s={s:.3f}: eIcRN/gap {simulated:.4f}, "
          f"theory {predicted:.4f}")
for phase in (0.5, 1.0, 1.5, 2.0, 2.5, 3.0):
    print(f"phi={phase:.1f} rad: eIRN/gap = {averaged_current(phase):.4f}")
print(f"Root x = {x_root:.6f}")
print(f"Phase at maximum = {phase_max:.5f} rad = {np.degrees(phase_max):.2f} deg")
print(f"eIcRN/gap = {product:.6f}")
print(f"Factor multiplying pi/2 = {2 * product / np.pi:.5f}")
print(f"Factor cut to 1.32 gives eIcRN/gap = {1.32 * np.pi / 2:.4f}")
print(f"Average of separate maxima = {separate_maxima:.5f}")
print(f"Pb gap (rough) = {gap_meV:.1f} meV; Tc (rough) = {critical_K:.1f} K")
print(f"Link length = {length_nm:.1f} nm; mean free path = {path_nm:.1f} nm")
print(f"Diffusion constant = {diffusion_cm2s:.1f} cm2/s")
print(f"Normal resistance = {resistance_ohm:.1f} ohm")
print(f"Thouless energy = {thouless_meV:.3f} meV; gap/E_Th = {ratio:.4f}")
print(f"Coherence length sqrt(hbar D/gap) = {coherence_nm:.2f} nm")
print(f"Ideal IcRN = {product_mV:.4f} mV")
print(f"Ideal critical current = {current_uA:.3f} uA")
print(f"Lowest Andreev level at maximum = {level_meV:.4f} meV")
print(f"G/G0 = {open_channels:.1f}; number of modes = {modes:.0f}")
print(f"Equivalent square link width = {np.sqrt(area) * 1e9:.2f} nm")
print(f"Finite E_Th: eIcRN/gap = {finite_product:.4f}, "
      f"change {change(finite_product):.2f} %")
print(f"Finite E_Th: phase at maximum = {finite_phase:.2f} rad")
print(f"Finite E_Th: Ic = {finite_product*gap_meV/resistance_ohm*1e3:.2f} uA")
print(f"Finite L/l, fully mixed modes, s={length_s:.2f}: eIcRN/gap = {quasi_product:.4f}, "
      f"change {change(quasi_product):.2f} %")
print(f"One interface, transmission {interface:.2f}: "
      f"eIcRN/gap = {barrier_product:.4f}, "
      f"change {change(barrier_product):.2f} %")
print(f"At {temperature_K:.1f} K: eIcRN/gap = {thermal_product:.4f}, "
      f"change {change(thermal_product):.2f} %")
print(f"Estimated fractional gap loss at this temperature = {gap_loss:.2e}")
print(f"Bank resistivity (rough) = {bank_uohm_cm:.1f} uohm cm")
print(f"Bank spreading resistance (diffusive formula, rough) = {spreading:.3f} ohm, "
      f"{100 * spreading / resistance_ohm:.2f} % of RN")
print(f"Fluctuation scale e gap/hbar = {fluctuation_uA:.3f} uA, "
      f"{100 * fluctuation_uA / current_uA:.2f} % of Ic")
print(f"Weak-coupling gap from Tc = {weak_gap_meV:.3f} meV, "
      f"{100 * (weak_gap_meV / gap_meV - 1):.1f} % from adopted gap")
print("all assertions hold")
```

Output:

```
Lattice test: gap/hopping = 0.06, tau = 0.7785
Lattice test: phase = 2.00 rad
Level/gap: lattice 0.6784, formula 0.6699
Current/(e gap/hbar): diagonalised 0.4799, wide-band formula 0.5284
Infinite leads, gap/hopping=0.060: current 0.4799, deviation -9.17 %
Infinite leads, gap/hopping=0.010: current 0.5184, deviation -1.90 %
Infinite leads, gap/hopping=0.001: current 0.5272, deviation -0.24 %
Random chain s=0.990: eIcRN/gap 2.1245, theory 2.1287
Random chain s=3.742: eIcRN/gap 2.0879, theory 2.0855
phi=0.5 rad: eIRN/gap = 0.7690
phi=1.0 rad: eIRN/gap = 1.4398
phi=1.5 rad: eIRN/gap = 1.9129
phi=2.0 rad: eIRN/gap = 2.0813
phi=2.5 rad: eIRN/gap = 1.8044
phi=3.0 rad: eIRN/gap = 0.7424
Root x = 1.199679
Phase at maximum = 1.97103 rad = 112.93 deg
eIcRN/gap = 2.082070
Factor multiplying pi/2 = 1.32549
Factor cut to 1.32 gives eIcRN/gap = 2.0735
Average of separate maxima = 2.17759
Pb gap (rough) = 1.3 meV; Tc (rough) = 7.2 K
Link length = 10.0 nm; mean free path = 2.0 nm
Diffusion constant = 10.0 cm2/s
Normal resistance = 50.0 ohm
Thouless energy = 6.582 meV; gap/E_Th = 0.1975
Coherence length sqrt(hbar D/gap) = 22.50 nm
Ideal IcRN = 2.7067 mV
Ideal critical current = 54.134 uA
Lowest Andreev level at maximum = 0.7182 meV
G/G0 = 258.1; number of modes = 1226
Equivalent square link width = 9.58 nm
Finite E_Th: eIcRN/gap = 1.8828, change -9.57 %
Finite E_Th: phase at maximum = 2.00 rad
Finite E_Th: Ic = 48.95 uA
Finite L/l, fully mixed modes, s=3.75: eIcRN/gap = 2.0855, change 0.16 %
One interface, transmission 0.50: eIcRN/gap = 2.0735, change -0.41 %
At 1.5 K: eIcRN/gap = 2.0753, change -0.32 %
Estimated fractional gap loss at this temperature = 3.39e-05
Bank resistivity (rough) = 1.0 uohm cm
Bank spreading resistance (diffusive formula, rough) = 0.925 ohm, 1.85 % of RN
Fluctuation scale e gap/hbar = 0.316 uA, 0.58 % of Ic
Weak-coupling gap from Tc = 1.094 meV, -15.8 % from adopted gap
all assertions hold
```
